\section*{Heat conduction in a gas whose internal energy relaxes slowly}

\textbf{Student:} A monatomic gas obeys $\lambda M/\eta=\tfrac52 c_{\rm tr}$ with $c_{\rm tr}=\tfrac32R$. If molecules also rotate, why not replace $c_{\rm tr}$ by the full heat capacity and keep the factor $\tfrac52$?

\textbf{Lecturer:} Because that factor comes from a link between a molecule's speed and the energy it carries, and rotational energy lacks this link under the premises I shall use. The claim to prove is
\begin{equation}
\frac{\lambda M}{\eta}=\frac{15}{4}R+\frac{\rho D}{\eta}\,c_{\rm int},\qquad \frac{\rho D}{\eta}=\frac65A^* .
\label{claim}
\end{equation}
Here $\lambda$ is the thermal conductivity, $\eta$ the shear viscosity, $D$ the self-diffusion coefficient, $\rho$ the mass density, $M$ the molar mass and $c_{\rm int}$ the molar internal heat capacity. The number $A^*$ is a ratio of collision integrals, defined below.

\textbf{Student:} Then state the premises first.

\textbf{Lecturer:} There are four.
\begin{enumerate}
\item The gas is dilute and obeys the classical Boltzmann equation with binary collisions. Molecules have mass $m$, internal states $i$ and internal energies $\varepsilon_i$.
\item Collisions are treated as elastic, each molecule keeping its state. The differential cross section $\sigma(g,\chi)$, for relative speed $g$ and deflection angle $\chi$, is the same for all pairs of states. Collisions that change or swap internal energy are so rare that their effect on the velocity distribution is dropped.
\item Over macroscopic distances these rare collisions still keep the state fractions at their equilibrium values $x_i(T)$ for the local temperature.
\item The velocity distribution is found in the one-term Chapman--Enskog approximation: one trial function, with its amplitude fixed by one moment.
\end{enumerate}

\textbf{Student:} Premises 2 and 3 quarrel. Either the rare collisions matter or they don't.

\textbf{Lecturer:} They concern two different times. Let $\tau$ be the internal relaxation time and $L$ the length over which temperature varies. Premise 2 asks that $\tau$ be long compared with the time between collisions. Premise 3 asks that $\tau$ be short compared with the diffusion time $L^2/D$. Both can hold, and we shall test the second one on numbers at the end.

\subsection*{Separating the two energy currents}

\textbf{Lecturer:} Take a steady gas at rest with uniform pressure. Primes denote velocities after a collision, and the index 1 denotes the partner. For molecules in state $i$,
\begin{equation}
\mathbf c\cdot\nabla f_i=\sum_j\!\int\!\!\int (f_i'f_{j1}'-f_if_{j1})\,g\sigma\,d\Omega\,d\mathbf c_1
=\int\!\!\int (f_i'f_1'-f_if_1)\,g\sigma\,d\Omega\,d\mathbf c_1 ,
\label{boltz}
\end{equation}
where $f=\sum_jf_j$. The sum over $j$ could be taken because $\sigma$ does not depend on the states.

\textbf{Student:} So state $i$ acts as a label on otherwise identical particles.

\textbf{Lecturer:} Yes, and that is the heart of the matter. At lowest order $f_i=x_i(T)f_0$, with the Maxwell distribution
\begin{equation}
f_0=n\left(\frac{m}{2\pi kT}\right)^{3/2}e^{-W^2},\qquad W^2=\frac{mc^2}{2kT}.
\end{equation}
Since $n=p/kT$ with uniform $p$, the prefactor varies as $T^{-5/2}$, and the left side of \eqref{boltz} becomes
\begin{equation}
\mathbf c\cdot\nabla(x_if_0)=x_if_0\left(W^2-\tfrac52\right)\mathbf c\cdot\nabla\ln T+f_0\,\mathbf c\cdot\nabla x_i .
\label{source}
\end{equation}
There are two sources, so write $f_i=f_0[x_i(1+\phi)+\psi_i]$, with $\psi_i=-a(c)\,\mathbf c\cdot\nabla x_i$ and the same function $a(c)$ for each state. Because $\sum_ix_i=1$, we have $\sum_i\psi_i=0$. Hence $f=f_0(1+\phi)$. To first order \eqref{boltz} splits into
\begin{align}
f_0\left(W^2-\tfrac52\right)\mathbf c\cdot\nabla\ln T&=\int\!\!\int f_0f_{01}(\phi'+\phi_1'-\phi-\phi_1)g\sigma\,d\Omega\,d\mathbf c_1,\label{phi}\\
f_0\,\mathbf c\cdot\nabla x_i&=\int\!\!\int f_0f_{01}(\psi_i'-\psi_i)g\sigma\,d\Omega\,d\mathbf c_1.\label{psi}
\end{align}
Energy conservation, $f_0'f_{01}'=f_0f_{01}$, was used.

\textbf{Student:} Why does the partner appear in \eqref{phi} but not in \eqref{psi}?

\textbf{Lecturer:} The partner's distribution is the total $f$, whose perturbation is $\phi$ alone. The labels of the partners sum to nothing. Equation \eqref{phi} is that of a monatomic gas, while \eqref{psi} is that of marked molecules diffusing among identical unmarked ones. The latter defines $D$ through the flux of the marked fraction,
\begin{equation}
\mathbf J_i=\int\mathbf c f_0\psi_i\,d\mathbf c=-nD\,\nabla x_i .
\end{equation}
Now form the heat flux:
\begin{equation}
\mathbf q=\sum_i\int\left(\tfrac12mc^2+\varepsilon_i\right)\mathbf c f_i\,d\mathbf c
=\int\tfrac12mc^2\,\mathbf c f_0\phi\,d\mathbf c+\sum_i\varepsilon_i\mathbf J_i .
\label{q}
\end{equation}

\textbf{Student:} You lost two terms.

\textbf{Lecturer:} One is $\int\frac12mc^2\mathbf c f_0\sum_i\psi_i\,d\mathbf c$, which vanishes with $\sum_i\psi_i$. The other is $\sum_i\varepsilon_ix_i\int\mathbf cf_0\phi\,d\mathbf c$, which vanishes because the gas has no net flow. With $N_A$ the Avogadro constant, $\sum_i\varepsilon_i\,dx_i/dT=c_{\rm int}/N_A$, so the last term of \eqref{q} gives
\begin{equation}
\lambda_{\rm int}=\frac{nD\,c_{\rm int}}{N_A}=\frac{\rho D}{M}\,c_{\rm int}.
\label{lint}
\end{equation}
This step did not use premise 4. What remains is to find $\lambda_{\rm tr}$, $\eta$ and $D$ from the same cross section.

\subsection*{Collision integrals}

\textbf{Lecturer:} Two Maxwell-distributed molecules have an independent mean velocity $\mathbf G=(\mathbf c+\mathbf c_1)/2$ and relative velocity $\mathbf g=\mathbf c-\mathbf c_1$. With $v^2=kT/m$ and $g=2v\gamma$, the average of a function $F(g)$ is
\begin{equation}
\langle F\rangle=\frac{4}{\sqrt\pi}\int_0^\infty\gamma^2e^{-\gamma^2}F(2v\gamma)\,d\gamma .
\label{avg}
\end{equation}
Define transport cross sections and collision integrals by
\begin{equation}
Q_l=\int(1-\cos^l\chi)\,\sigma\,d\Omega,\qquad
\Omega^{(l,s)}=\frac{v}{\sqrt\pi}\int_0^\infty e^{-\gamma^2}\gamma^{2s+3}Q_l\,d\gamma .
\label{omega}
\end{equation}

\textbf{Student:} And the starred ones?

\textbf{Lecturer:} A star means division by the value for hard spheres of diameter $d$. For them $\sigma=d^2/4$, so $Q_1=\pi d^2$ and $Q_2=\frac23\pi d^2$. The integrals of $e^{-\gamma^2}\gamma^5$ and $e^{-\gamma^2}\gamma^7$ are 1 and 3. Hence the hard-sphere $\Omega^{(2,2)}$ is twice the hard-sphere $\Omega^{(1,1)}$, and
\begin{equation}
A^*=\frac{\Omega^{(2,2)*}}{\Omega^{(1,1)*}}=\frac{\Omega^{(2,2)}}{2\,\Omega^{(1,1)}} .
\label{astar}
\end{equation}

\subsection*{Self-diffusion}

\textbf{Lecturer:} Let $x_i$ vary along $z$ and take a constant $a$ in $\psi_i=-a\,c_z\,dx_i/dz$. Multiply \eqref{psi} by $c_z$ and integrate over $\mathbf c$. The left side is $nv^2\,dx_i/dz$. On the right, $\mathbf G$ is conserved, so $c_z'-c_z=\frac12(g_z'-g_z)$. Averaging over the azimuth of the deflection turns $\mathbf g'$ into $\mathbf g\cos\chi$.

\textbf{Student:} But you multiply by $c_z$, which also contains $G_z$.

\textbf{Lecturer:} That part is odd in $\mathbf g$ and averages to zero. The other part, $\frac12g_z$, leaves $-\frac14(1-\cos\chi)g_z^2$, and isotropy replaces $g_z^2$ by $g^2/3$. Together with the minus sign of the trial function and \eqref{avg},
\begin{equation}
v^2=\frac{an}{12}\langle g^3Q_1\rangle=\frac{8an}{3}v^2\,\Omega^{(1,1)},\qquad a=\frac{3}{8n\Omega^{(1,1)}} .
\end{equation}
The flux is $-a\,nv^2\,dx_i/dz$, therefore
\begin{equation}
D=av^2=\frac{3kT}{8nm\,\Omega^{(1,1)}} .
\label{D}
\end{equation}

\subsection*{Viscosity}

\textbf{Lecturer:} For $\eta$, consider uniform $T$ and $x_i$ with a flow $u_x(z)$, and let $\mathbf c$ be measured from the flow velocity. The source is now $f_0c_xc_zu'/v^2$, with $u'=du_x/dz$ here, and the collision term is that of \eqref{phi}. Try $\phi=-b\,c_xc_zu'$, multiply by $c_xc_z$ and integrate. The left side gives $nv^2u'$.

\textbf{Student:} Now both partners count.

\textbf{Lecturer:} Yes. Their sum is $c_xc_z+c_{1x}c_{1z}=2G_xG_z+\frac12g_xg_z$. Its change, averaged over azimuth, is
\begin{equation}
\tfrac12\left(\overline{g_x'g_z'}-g_xg_z\right)=-\tfrac34\sin^2\!\chi\;g_xg_z ,
\label{az}
\end{equation}
since $\overline{g_x'g_z'}=(1-\frac32\sin^2\chi)g_xg_z$. Exchanging the two molecules leaves the integral unchanged, so the factor $c_xc_z$ in front may be replaced by half the sum, $G_xG_z+\frac14g_xg_z$. The first part averages to zero. With the isotropic average of $g_x^2g_z^2$ equal to $g^4/15$,
\begin{equation}
v^2=\frac{bn}{80}\langle g^5Q_2\rangle=\frac{8bn}{5}v^4\,\Omega^{(2,2)} .
\end{equation}
The shear stress is $\int mc_xc_zf_0\phi\,d\mathbf c=-b\,nmv^4u'$. Setting it equal to $-\eta u'$ gives
\begin{equation}
\eta=bnmv^4=\frac{5kT}{8\,\Omega^{(2,2)}} .
\label{eta}
\end{equation}

\subsection*{Translational conduction}

\textbf{Lecturer:} Return to \eqref{phi} with a gradient along $z$. Try
\begin{equation}
\phi=-e\left(W^2-\tfrac52\right)c_z\,\frac{d\ln T}{dz} .
\end{equation}
The integral of $c_zf_0\phi$ is zero, as the absence of flow requires. Multiply \eqref{phi} by $(W^2-\frac52)c_z$ and integrate. The left side is $\frac52nv^2\,d\ln T/dz$.

\textbf{Student:} Here the collision term has cubic velocities. I expect the handwaving now.

\textbf{Lecturer:} Then we write it out. Measure velocities in units of $\sqrt2\,v$, so that $\mathbf W=\boldsymbol\Gamma+\frac12\mathbf h$ and $\mathbf W_1=\boldsymbol\Gamma-\frac12\mathbf h$. The sum over both molecules is
\begin{equation}
\mathbf X=W^2\mathbf W+W_1^2\mathbf W_1=2\left(\Gamma^2+\tfrac14h^2\right)\boldsymbol\Gamma+(\boldsymbol\Gamma\cdot\mathbf h)\mathbf h .
\end{equation}
The terms with $\frac52$ sum to a multiple of $\boldsymbol\Gamma$ and do not change in a collision. The azimuthal average of the change is
\begin{equation}
\overline{\Delta\mathbf X}=-\tfrac32\sin^2\!\chi\left[(\boldsymbol\Gamma\cdot\mathbf h)\mathbf h-\tfrac13h^2\boldsymbol\Gamma\right].
\end{equation}

\textbf{Student:} Where does the subtracted $\frac13h^2\boldsymbol\Gamma$ come from?

\textbf{Lecturer:} The trace of $h_ih_j$ is $h^2$, which a collision conserves, so the traceless part alone is reduced, by the same factor as in \eqref{az}. By isotropy, the $z$ component may be replaced by one third of a scalar product, and exchange symmetry again gives a factor $\frac12$. Averaged over the directions of $\mathbf h$, the bracket vanishes, so the terms of the multiplier along $\boldsymbol\Gamma$ drop out. The rest gives
\begin{equation}
\tfrac16\,\overline{\mathbf X\cdot\Delta\mathbf X}=-\tfrac16\cdot\tfrac32\cdot\tfrac23\sin^2\!\chi\;h^2(\boldsymbol\Gamma\cdot\mathbf h)^2
\;\to\;-\tfrac1{18}\Gamma^2h^4\sin^2\!\chi ,
\label{cubic}
\end{equation}
where the arrow averages over directions. Since $\Gamma^2$ averages to $\frac34$, the factor becomes $-\frac1{24}h^4\sin^2\chi$. Restoring units with $c_z^2=2v^2W_z^2$ and $h=\sqrt2\,\gamma$,
\begin{equation}
\frac52v^2=en\,\frac{2v^2}{24}\langle g\,h^4Q_2\rangle=\frac{8en}{3}v^2\,\Omega^{(2,2)},\qquad e=\frac{15}{16n\Omega^{(2,2)}} .
\end{equation}
In the first integral of \eqref{q}, $\frac12mc^2=kTW^2$, and $W^2$ may be replaced by $W^2-\frac52$ because the net flow is zero. The flux is then $-\frac52nkT\,e\,v^2\,d\ln T/dz$, so
\begin{equation}
\lambda_{\rm tr}=\frac52nk\,e\,v^2=\frac{75k^2T}{32m\,\Omega^{(2,2)}}=\frac{15}{4}\frac{k}{m}\,\eta .
\label{ltr}
\end{equation}

\subsection*{Assembling the result}

\textbf{Lecturer:} Divide \eqref{D} by \eqref{eta}, with $\rho=nm$, and use \eqref{astar}:
\begin{equation}
\frac{\rho D}{\eta}=\frac35\,\frac{\Omega^{(2,2)}}{\Omega^{(1,1)}}=\frac65A^* .
\label{ratio}
\end{equation}
Add \eqref{lint} and \eqref{ltr}, multiply by $M/\eta$ and use $k/m=R/M$. The result is \eqref{claim}.

\textbf{Student:} And my proposal with $\frac52$ throughout?

\textbf{Lecturer:} It would require $\frac65A^*=\frac52$. For hard spheres $A^*=1$, and the internal factor is $\frac65$. The translational source in \eqref{source} weights the velocity by $W^2-\frac52$, whereas the internal source has no such weight. That is the missing link between speed and energy.

\subsection*{Checking that the internal temperature follows}

\textbf{Student:} I still distrust premise 3. Near a wall, rotation and translation might have different temperatures.

\textbf{Lecturer:} Let them be $T_{\rm int}$ and $T$. Take constant coefficients and a linear relaxation law with time $\tau$. The balances of internal and total energy are
\begin{equation}
D\,\frac{d^2T_{\rm int}}{dz^2}=\frac{T_{\rm int}-T}{\tau},\qquad
\lambda_{\rm tr}\frac{d^2T}{dz^2}+\lambda_{\rm int}\frac{d^2T_{\rm int}}{dz^2}=0 .
\end{equation}
Eliminating the second derivatives gives, for $\vartheta=T_{\rm int}-T$,
\begin{equation}
\frac{d^2\vartheta}{dz^2}=\frac{\vartheta}{\ell^2},\qquad
\ell=\sqrt{\frac{D\tau}{1+\lambda_{\rm int}/\lambda_{\rm tr}}} .
\label{ell}
\end{equation}
A mismatch created at a wall decays as $e^{-z/\ell}$. Premise 3 therefore requires $\ell\ll L$ and a position many $\ell$ away from the walls.

\subsection*{A model of H$_2$ at 300 K}

\textbf{Student:} Put in numbers for hydrogen in a process chamber.

\textbf{Lecturer:} We use a model gas with the molecular mass 2.016 amu, at 10 kPa in a gap of 10 mm. Its viscosity is an assumed 9.0 × 10⁻⁶ Pa\,s, and $A^*$ is an assumed 1.10, standing for a Lennard-Jones-like potential. The collision number is an assumed $Z_{\rm rot}=$ 300, with the convention $\tau=Z_{\rm rot}\,\pi\eta/(4p)$.

\textbf{Student:} What about $c_{\rm int}$? The levels may be too far apart for the classical value $R$.

\textbf{Lecturer:} So we sum over them. The model has rigid-rotor levels $\varepsilon_J=k\theta J(J+1)$ up to $J=13$, with weights $2J+1$ and an assumed $\theta$ of 85 K. Even and odd $J$ are assumed not to interconvert, and the odd fraction is an assumed 0.75. Within each class the derivative of the mean energy is the energy variance:
\begin{equation}
\frac{c}{R}=\frac{\langle\varepsilon^2\rangle-\langle\varepsilon\rangle^2}{(kT)^2} .
\end{equation}
Weighting the two classes by their fractions gives $c_{\rm int}/R=$ 0.960.

\textbf{Student:} And the conductivity?

\textbf{Lecturer:} The internal factor is $\rho D/\eta=$ 1.32, so $\lambda M/(\eta R)=$ 5.02. This yields
\begin{equation}
\lambda_{\rm tr}=0.139\ \mathrm{W/(m\,K)},\qquad
\lambda_{\rm int}=0.0470\ \mathrm{W/(m\,K)} .
\end{equation}
Their sum is $\lambda=$ 0.186 W/(m\,K). With the same viscosity but the hard-sphere value $A^*=1$, it would be 0.182 W/(m\,K).

\textbf{Student:} Does the rotational temperature keep up in spite of the large $Z_{\rm rot}$?

\textbf{Lecturer:} Equation \eqref{ell} gives $\ell=$ 15.3 $\mu$m, less than a hundredth of the gap. In the interior of this model gas, many $\ell$ from either wall, the two temperatures agree, and the conductivity is 0.186 W/(m\,K).